# Absorption-limited Yoneda enhancement at a metal film

An X-ray plane wave that meets a smooth film at the critical angle can raise the field intensity at the surface above that of the incident wave. For a refractive index $n=1-\delta+i\beta$, the intensity at $\alpha_c=\sqrt{2\delta}$, relative to the incident intensity, is

$$
Y=\frac{4}{1+\sqrt{2\beta/\delta}+\beta/\delta}.
$$

The same factor multiplies the scattering that a weak source at the surface sends out at the critical angle, which is the Yoneda enhancement in grazing-incidence small-angle scattering. Two derivations follow, one by matching fields at the surface and one by adding up the waves radiated inside the film.

## Conventions and the common wave equation

The time factor is $e^{-i\omega t}$, so $\beta>0$ means absorption. The coordinate $z$ points into the film, which fills $z>0$; vacuum fills $z<0$. The grazing angle $\alpha$ is measured from the surface, and $k=\omega/c$ is the vacuum wavenumber.

The wave is s-polarised: its electric field points along $y$, parallel to the surface and normal to the plane of incidence. The film is homogeneous, isotropic and non-magnetic. With the field written as $\psi(z)\,e^{ikx\cos\alpha}$, Maxwell's equations give

$$
\psi''+\left[k^2n^2(z)-k^2\cos^2\alpha\right]\psi=0 .
$$

The normal wavenumbers in vacuum and film are therefore

$$
p=k\sin\alpha,\qquad q=k\sqrt{n^2-\cos^2\alpha},\qquad \operatorname{Im}q>0 .
$$

The condition on $q$ selects the wave $e^{iqz}$ that decays into the film.

Now take $\delta$, $\beta$ and $\beta^2/\delta$ to be much smaller than 1. To leading order $\sin\alpha=\alpha$ and $n^2=1-2\delta+2i\beta$, so that

$$
p^2=k^2\alpha^2,\qquad q^2=k^2(\alpha^2-2\delta+2i\beta).
$$

At $\alpha=\alpha_c$ the real part of $q^2$ vanishes. This leaves

$$
p=k\sqrt{2\delta},\qquad q^2=2i\beta k^2,\qquad q=(1+i)k\sqrt{\beta},
$$

where the root follows from $(1+i)^2=2i$. It is convenient to define

$$
s=\sqrt{\frac{\beta}{2\delta}},\qquad \frac{q}{p}=(1+i)s .
$$

The incident wave has unit amplitude. The field at the surface is then the transmitted amplitude $T$, and $Y=|T|^2$ at the critical angle.

## Derivation 1: matching at the surface

**Step 1: write the fields.** The vacuum holds an incident and a reflected wave, and the film holds one decaying wave:

$$
\psi(z)=e^{ipz}+r\,e^{-ipz}\quad(z<0),\qquad
\psi(z)=T e^{iqz}\quad(z>0).
$$

**Step 2: join them.** The tangential electric field is continuous, so $\psi$ is continuous. The tangential magnetic field is proportional to $\psi'$ with the same factor on both sides, because neither medium is magnetic, so $\psi'$ is continuous as well. At $z=0$ this gives

$$
1+r=T,\qquad p(1-r)=qT .
$$

**Step 3: eliminate the reflected amplitude.** Substituting $r=T-1$ into the second condition gives $p(2-T)=qT$, hence

$$
T=\frac{2p}{p+q}.
$$

**Step 4: go to the critical angle.** With $q/p=(1+i)s$,

$$
T=\frac{2}{1+s+is}.
$$

The squared modulus of the denominator is

$$
(1+s)^2+s^2=1+2s+2s^2 .
$$

Since $2s=\sqrt{2\beta/\delta}$ and $2s^2=\beta/\delta$,

$$
Y=|T|^2=\frac{4}{1+2s+2s^2}
=\frac{4}{1+\sqrt{2\beta/\delta}+\beta/\delta}.
$$

## Derivation 2: waves radiated inside the film

This route imposes no matching conditions at the surface. The film is treated as a stack of thin sheets in vacuum, each radiating in response to the total field.

**Step 1: turn the wave equation into an integral equation.** Move the material term to the right:

$$
\psi''+p^2\psi=U\psi\quad(z>0),\qquad
\psi''+p^2\psi=0\quad(z<0),
$$

$$
U=k^2(1-n^2)=p^2-q^2 .
$$

A unit sheet source at $z'$ radiates the outgoing wave

$$
G(z,z')=\frac{e^{ip|z-z'|}}{2ip}.
$$

Its slope jumps by 1 at $z=z'$, so $G''+p^2G$ is a unit delta function there. The total field is the incident wave plus the radiation from all sheets:

$$
\psi(z)=e^{ipz}+\frac{U}{2ip}\int_0^\infty e^{ip|z-z'|}\psi(z')\,dz' .
$$

**Step 2: find the form of the field.** Applying $d^2/dz^2+p^2$ to this equation inside the film returns $\psi''+q^2\psi=0$. Its solutions are combinations of $e^{iqz}$ and $e^{-iqz}$. The second grows with depth and makes the integral diverge, so $\psi=Te^{iqz}$.

**Step 3: do the integral.** The sheets above the point $z$ contribute

$$
\int_0^z e^{ip(z-z')}e^{iqz'}dz'=\frac{e^{iqz}-e^{ipz}}{i(q-p)} .
$$

The sheets below it contribute

$$
\int_z^\infty e^{ip(z'-z)}e^{iqz'}dz'=-\frac{e^{iqz}}{i(q+p)} .
$$

**Step 4: balance the two kinds of wave.** The terms in $e^{iqz}$ on the right add up to

$$
\frac{UT}{2ip}\cdot\frac{1}{i}\left[\frac{1}{q-p}-\frac{1}{q+p}\right]e^{iqz}
=\frac{U}{p^2-q^2}\,Te^{iqz}=Te^{iqz},
$$

which equals the left side. The terms in $e^{ipz}$ have no partner on the left, so their sum must vanish:

$$
1+\frac{UT}{2p(q-p)}=0,
\qquad\text{so}\qquad
T=\frac{2p(p-q)}{U}.
$$

This is the extinction condition: the radiation of the sheets cancels the incident wave inside the film and leaves the decaying wave in its place.

**Step 5: take the intensity at the critical angle.** Here $q=(1+i)sp$ and $U=p^2(1-2is^2)$, which give

$$
|T|^2=4\,\frac{|1-s-is|^2}{|1-2is^2|^2}
=4\,\frac{1-2s+2s^2}{1+4s^4}.
$$

The denominator factorises:

$$
1+4s^4=(1+2s^2)^2-(2s)^2=(1+2s+2s^2)(1-2s+2s^2).
$$

The second factor cancels the numerator. What remains is

$$
Y=\frac{4}{1+2s+2s^2}
=\frac{4}{1+\sqrt{2\beta/\delta}+\beta/\delta},
$$

in agreement with the first derivation.

## What each route assumes

| Premise | Matching | Radiating sheets |
|---|---|---|
| s-polarised plane wave; linear, isotropic, non-magnetic film | yes | yes |
| Flat, sharp surface and uniform film filling $z>0$ | yes | yes |
| Leading order in small $\delta$, $\beta$ and $\beta^2/\delta$ | yes | yes |
| Continuity of $\psi$ and $\psi'$ at the surface | imposed | follows from the integral |
| Selection of the wave in the film | decay with depth | convergence of the integral |
| Selection of the wave returned to vacuum | reflected wave written explicitly | outgoing waves from every sheet |

Both routes start from the same wave equation. They are independent in how they solve it: the first uses local conditions at one plane, the second a sum over the whole depth of the film.

## Why the fourfold limit needs vanishing absorption

Let $b=\beta/\delta$. The denominator $1+\sqrt{2b}+b$ equals 1 at $b=0$ and rises steadily with $b$. Therefore $Y<4$ for every $b>0$, and $Y$ tends to 4 only if $b$ tends to zero. Near that limit,

$$
Y\approx4\left(1-\sqrt{2b}\right).
$$

The leading loss follows the square root of the absorption ratio. Cutting $b$ by a factor of 4 halves this loss.

| $\beta/\delta$ | $Y$ | $Y/4$ |
|---|---|---|
| 0.001 | 3.83 | 0.956 |
| 0.01 | 3.47 | 0.868 |
| 0.1 | 2.59 | 0.646 |
| 1 | 1.17 | 0.293 |

## Worked example: a model metal film

Consider a model metal film at a photon energy of 10 keV, with assumed optical constants $\delta=$ 3 × 10⁻⁵ and $\beta=$ 2 × 10⁻⁶ and an assumed thickness of 100 nm. The results below belong to this model.

1. The critical angle is $\sqrt{2\delta}$, or 0.444 degrees.
2. The absorption ratio $\beta/\delta$ is 0.0667.
3. The surface intensity is $Y=$ 2.79, which lies 30.2 percent below the fourfold limit.

Inside the film the intensity is

$$
|\psi(z)|^2=Y e^{-2k\sqrt{\beta}\,z}.
$$

It falls by a factor $e$ over the depth $1/(2k\sqrt\beta)$, here 6.98 nm. A wave that travels to the bottom of the film and back has its amplitude multiplied by $e^{-2k\sqrt\beta\,d}$, where $d$ is the thickness. This factor is 6.0 × 10⁻⁷, and the reflection coefficient of the lower interface multiplies it further. The half-space result corresponds to dropping this returned wave.

The small-angle step can also be checked on the model. Keeping the full $n^2$, $\sin\alpha_c$ and $\cos\alpha_c$ in $T=2p/(p+q)$ changes $Y$ by less than one part in ten thousand.

## Energy balance as a check

The wave equation in the film gives

$$
\frac{d}{dz}\operatorname{Im}(\psi^*\psi')=-2k^2\beta|\psi|^2 .
$$

In vacuum $\operatorname{Im}(\psi^*\psi')=p(1-|r|^2)$, and this quantity is continuous at the surface. Integrating over the film and dividing by $p$ gives the absorbed fraction of the incident power:

$$
1-|r|^2=\frac{2k^2\beta}{p}\int_0^\infty Y e^{-2k\sqrt\beta\,z}dz
=\frac{k\sqrt\beta}{p}\,Y=sY .
$$

The reflected amplitude gives the same answer. With $r=T-1$,

$$
1-|r|^2=2\operatorname{Re}T-|T|^2
=\frac{4(1+s)-4}{1+2s+2s^2}=sY .
$$

For the model film the absorbed fraction is 0.510.

## From surface field to Yoneda scattering

Place a weak source at the surface, with its current along the surface and normal to the exit plane. Lorentz reciprocity, which holds for linear media with symmetric material tensors, links two quantities: the amplitude the source sends out at exit angle $\alpha_f$, and the field at the source due to a plane wave arriving from that direction. Relative to the same source in vacuum, the outgoing intensity is therefore multiplied by $|T(\alpha_f)|^2$. At $\alpha_f=\alpha_c$ this factor is $Y$.

The value at the critical angle must be distinguished from the maximum of the angular curve. Let $u=\alpha/\alpha_c$ and $w=\sqrt{u^2-1+ib}$, so that $T=2u/(u+w)$. Differentiating at $u=1$, where $w=(1+i)s$, gives

$$
\frac{d\ln T}{du}=1-\frac{1}{w},
\qquad
\frac{d\ln|T|^2}{du}=2-\frac{1}{s}.
$$

For $s<1/2$, which means $\beta/\delta<1/2$, the curve is already falling at the critical angle, so higher values lie just below it. For the model film the maximum is 2.98, at 0.959 times the critical angle.

This maximum also stays below 4. For $b>0$ the number $w^2$ has a positive imaginary part, so its decaying root has $\operatorname{Re}w>0$. Then $|u+w|>u$, and $|T|^2<4$ at every grazing angle covered by the small-angle premises.

## How much absorption can be tolerated?

Suppose the intensity at the critical angle must reach at least a fraction $f$ of the fourfold limit, with $0<f<1$. Setting $Y=4f$ gives

$$
2s^2+2s+1=\frac{1}{f},
\qquad
s=\frac{\sqrt{2/f-1}-1}{2}.
$$

Because $Y$ falls as $\beta/\delta=2s^2$ rises, the requirement becomes

$$
\frac{\beta}{\delta}\le\frac{\left(\sqrt{2/f-1}-1\right)^2}{2}.
$$

For $f=$ 0.9 the ceiling on $\beta/\delta$ is 0.00557. The model film has a larger ratio and misses this target.